# Thickness variance from fixed growth maps and from cycle-to-cycle noise: a numerical check

```python
"""
Result under test: thickness variance over the sites of a wafer after N cycles,
    E[S_h^2] = N^2 S_s^2 + N sigma^2.
S_s^2   : sample variance (divisor M-1) of the fixed growth map s_i
sigma^2 : mean diagonal minus mean off-diagonal element of the site covariance
          of the noise in one cycle; noise in different cycles is uncorrelated.
For independent counting of units of volume v on a footprint a,
sigma^2 = g v / a, with g the mean growth per cycle.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.linalg import toeplitz
from scipy.stats import binom

rng = np.random.default_rng(20)

# ---------- inputs: rough values in the regime of alumina growth ----------
growth = 0.1                 # nm per cycle
map_amplitude = 0.001        # nm per cycle, centre +, edge -
density = 3.0                # g/cm^3
molar_mass = 101.96          # g/mol of Al2O3
footprint = 100.0            # nm^2
wafer_radius_mm = 150.0
sites = 49
wafers = 800
max_cycles = 400
checkpoints = [5, 10, 50, 100, 200, 400]

unit_volume = molar_mass / 2 / (density * constants.N_A) * 1e21   # nm^3 per Al
area_fraction = (np.arange(sites) + 0.5) / sites                  # (r/R)^2
fixed_map = map_amplitude * (1 - 2 * area_fraction)
map_var = fixed_map.var(ddof=1)
noise_var = growth * unit_volume / footprint
crossover = noise_var / map_var


def predicted(n):
    return n**2 * map_var + n * noise_var


# ---------- deposit discrete units, cycle by cycle ----------
def deposit(shuffle_each_cycle):
    """Within-wafer sample variances of all wafers at the checkpoints."""
    mean_counts = (growth + fixed_map) * footprint / unit_volume
    rates = np.tile(mean_counts, (wafers, 1))
    counts = np.zeros((wafers, sites))
    result = {}
    for n in range(1, max_cycles + 1):
        if shuffle_each_cycle:
            rates = rng.permuted(rates, axis=1)
        counts += rng.poisson(rates)
        if n in checkpoints:
            result[n] = (counts * unit_volume / footprint).var(axis=1, ddof=1)
    return result


def mean_and_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


fixed_run = deposit(False)
shuffled_run = deposit(True)
for n in checkpoints:
    mean, error = mean_and_error(fixed_run[n])
    assert abs(mean - predicted(n)) < 5 * error
    mean, error = mean_and_error(shuffled_run[n])
    assert abs(mean - n * (map_var + noise_var)) < 5 * error


def exponent(run, n):
    return np.log2(run[2 * n].mean() / run[n].mean())


def local_exponent(n):
    return (1 + 2 * n / crossover) / (1 + n / crossover)


# the doubling exponent is compared with the local one at the midpoint in log N;
# statistical error about 0.015, curvature error below 0.01
for n in (5, 50, 100, 200):
    assert abs(exponent(fixed_run, n) - local_exponent(n * np.sqrt(2))) < 0.08
    assert abs(exponent(shuffled_run, n) - 1) < 0.08


# scatter of the variance found on single wafers
def scatter(n):
    return np.sqrt((4 * n**3 * map_var * noise_var
                    + 2 * n**2 * noise_var**2) / (sites - 1))


for n in (10, 100, 400):     # sampling error of a standard deviation: about 3 %
    assert abs(fixed_run[n].std(ddof=1) / scatter(n) - 1) < 0.15

# ---------- wafer-wide plus spatially correlated noise ----------
common_std, local_std, corr_length_mm = 0.002, 0.001, 50.0
angle = np.arange(sites) * np.pi * (3 - np.sqrt(5))
position = wafer_radius_mm * np.sqrt(area_fraction) * np.exp(1j * angle)
distance = abs(position[:, None] - position[None, :])
covariance = common_std**2 + local_std**2 * np.exp(-distance / corr_length_mm)
diagonal = np.trace(covariance) / sites
off_diagonal = ((covariance.sum() - np.trace(covariance))
                / (sites * (sites - 1)))
effective_var = diagonal - off_diagonal
root = np.linalg.cholesky(covariance)
corr_cycles, corr_wafers = 10, 20000
thickness = np.zeros((corr_wafers, sites))
for _ in range(corr_cycles):
    noise = rng.standard_normal((corr_wafers, sites)) @ root.T
    thickness += growth + fixed_map + noise
within, within_error = mean_and_error(thickness.var(axis=1, ddof=1))
within_formula = corr_cycles**2 * map_var + corr_cycles * effective_var
assert abs(within - within_formula) < 5 * within_error
run_to_run = thickness[:, 0].var(ddof=1)
run_formula = corr_cycles * (common_std**2 + local_std**2)
assert abs(run_to_run / run_formula - 1) < 0.05    # sampling error 1 %


# ---------- memory between cycles: correlation rho^k at lag k ----------
def memory_sum(n, rho):
    return n * (1 + rho) / (1 - rho) - 2 * rho * (1 - rho**n) / (1 - rho)**2


for rho in (-0.3, 0.3, 0.98):
    for n in (1, 7, 300):
        direct = toeplitz(rho ** np.arange(n)).sum()
        assert abs(memory_sum(n, rho) / direct - 1) < 1e-9
long_rho = 0.98
early_memory = np.log2(memory_sum(10, long_rho) / memory_sum(5, long_rho))
late_memory = np.log2(memory_sum(10000, long_rho) / memory_sum(5000, long_rho))
assert early_memory > 1.9 and late_memory < 1.05

# ---------- neglected effects at the example's cycle number ----------
target = 100
base_var = predicted(target)

# nucleation delay (cycles), longer where growth is slower
delay_mean, delay_std = 1.0, 0.5
delay = delay_mean - delay_std * fixed_map / np.sqrt(map_var)
assert delay.min() > 0
offset = -growth * delay
delay_linear = 2 * target * np.cov(fixed_map, offset)[0, 1]
delay_constant = offset.var(ddof=1)
delayed_exact = ((target - delay) * (growth + fixed_map)).var(ddof=1)
delayed_formula = target**2 * map_var + delay_linear + delay_constant
# the formula drops the product delay*map, of relative order 1/target
assert abs(delayed_formula / delayed_exact - 1) < 0.03

# limited number of reactive sites, each filled with a given probability
fill = 0.7
trials = round(growth * footprint / unit_volume / fill)
k = np.arange(trials + 1)
weight = binom.pmf(k, trials, fill)
mean_k = (weight * k).sum()
fano = (weight * (k - mean_k)**2).sum() / mean_k
assert abs(fano - (1 - fill)) < 1e-8

# levelling: a fraction of the local height excess is removed in each cycle
levelling = 0.01
response = np.zeros(target)
for n in range(target):
    response *= 1 - levelling
    response[n] += 1
level_sum = (response**2).sum()
keep = (1 - levelling)**2
assert abs(level_sum / ((1 - keep**target) / (1 - keep)) - 1) < 1e-10
level_factor = level_sum / target

# ---------- output ----------
print(f"growth per cycle g: {growth:.3f} nm")
print(f"map amplitude, centre to mean: {map_amplitude:.4f} nm")
print(f"film density: {density:.1f} g/cm3; molar mass {molar_mass:.2f} g/mol")
print(f"footprint: {footprint:.0f} nm2; sites {sites}; wafers {wafers}")
print(f"volume per Al unit v: {unit_volume:.5f} nm3")
print(f"Al units per cycle on footprint: {growth*footprint/unit_volume:.1f}")
print(f"map std S_s: {np.sqrt(map_var):.6f} nm; S_s^2 {map_var:.4e} nm2")
print(f"noise std sigma: {np.sqrt(noise_var):.6f} nm; "
      f"sigma^2 {noise_var:.4e} nm2")
print(f"crossover N*: {crossover:.1f} cycles")
print(f"thickness at N*: {crossover*growth:.2f} nm = "
      f"{crossover*growth*10:.1f} angstrom")
print("N | formula, fixed-map run, std error | shuffled run (nm2)")
for n in checkpoints:
    mean, error = mean_and_error(fixed_run[n])
    print(f"{n:4d} | {predicted(n):.4e} {mean:.4e} {error:.1e} | "
          f"{shuffled_run[n].mean():.4e}")
print("N to 2N | exponent: fixed run, local formula, shuffled run")
for n in (5, 50, 100, 200):
    print(f"{n:4d} | {exponent(fixed_run, n):.3f} "
          f"{local_exponent(n*np.sqrt(2)):.3f} {exponent(shuffled_run, n):.3f}")
print(f"variance ratio fixed/shuffled at {max_cycles} cycles: "
      f"{fixed_run[max_cycles].mean()/shuffled_run[max_cycles].mean():.2f}")
print("N | relative nonuniformity (%)")
for n in (10, 100, 400):
    print(f"{n:4d} | {100*np.sqrt(predicted(n))/(n*growth):.3f}")
print(f"floor S_s/g: {100*np.sqrt(map_var)/growth:.3f} %")
print(f"at N={target}: map part {target**2*map_var:.3e} nm2, "
      f"noise part {target*noise_var:.3e} nm2")
print(f"thickness std at N={target}: {np.sqrt(base_var):.4f} nm = "
      f"{10*np.sqrt(base_var):.3f} angstrom")
print(f"single-wafer scatter of S_h^2, N={target}: formula "
      f"{scatter(target):.2e}, run {fixed_run[target].std(ddof=1):.2e} nm2")
print(f"correlated noise: common std {common_std:.3f} nm, local std "
      f"{local_std:.3f} nm, length {corr_length_mm:.0f} mm")
print(f"  effective sigma^2: {effective_var:.3e} nm2; N={corr_cycles}")
print(f"  within wafer: formula {within_formula:.3e}, run {within:.3e} nm2")
print(f"  run to run, one site: formula {run_formula:.3e}, "
      f"run {run_to_run:.3e} nm2")
print(f"memory rho={long_rho}: exponent 5-10 {early_memory:.3f}, "
      f"5000-10000 {late_memory:.3f}")
print(f"neglected effects at N={target}:")
print(f"  delay mean {delay_mean:.1f}, std {delay_std:.1f} cycles: linear term "
      f"{delay_linear:.2e}, constant {delay_constant:.2e} nm2")
print(f"  approximate std with delay (delay*map dropped): "
      f"{np.sqrt(base_var+delay_linear+delay_constant):.4f} nm")
for rho in (-0.3, 0.3):
    print(f"  memory rho={rho:+.1f}: noise part times "
          f"{memory_sum(target, rho)/target:.3f}")
print(f"  site filling {fill:.1f}: noise part times {fano:.3f}, "
      f"N* {crossover*fano:.1f} cycles")
print(f"  levelling {levelling:.2f} per cycle: noise part times "
      f"{level_factor:.3f}")
print(f"N* for a 1 mm2 spot: {crossover*footprint/1e12:.2e} cycles")
print("tests ok")
```

Running it gives:

```
growth per cycle g: 0.100 nm
map amplitude, centre to mean: 0.0010 nm
film density: 3.0 g/cm3; molar mass 101.96 g/mol
footprint: 100 nm2; sites 49; wafers 800
volume per Al unit v: 0.02822 nm3
Al units per cycle on footprint: 354.4
map std S_s: 0.000583 nm; S_s^2 3.4014e-07 nm2
noise std sigma: 0.005312 nm; sigma^2 2.8218e-05 nm2
crossover N*: 83.0 cycles
thickness at N*: 8.30 nm = 83.0 angstrom
N | formula, fixed-map run, std error | shuffled run (nm2)
   5 | 1.4959e-04 1.4995e-04 1.1e-06 | 1.4227e-04
  10 | 3.1619e-04 3.1541e-04 2.2e-06 | 2.8487e-04
  50 | 2.2612e-03 2.2518e-03 1.5e-05 | 1.4329e-03
 100 | 6.2232e-03 6.1844e-03 3.8e-05 | 2.8309e-03
 200 | 1.9249e-02 1.9147e-02 9.9e-05 | 5.6759e-03
 400 | 6.5709e-02 6.5165e-02 2.7e-04 | 1.1385e-02
N to 2N | exponent: fixed run, local formula, shuffled run
   5 | 1.073 1.079 1.002
  50 | 1.458 1.460 0.982
 100 | 1.630 1.630 1.004
 200 | 1.767 1.773 1.004
variance ratio fixed/shuffled at 400 cycles: 5.72
N | relative nonuniformity (%)
  10 | 1.778
 100 | 0.789
 400 | 0.641
floor S_s/g: 0.583 %
at N=100: map part 3.401e-03 nm2, noise part 2.822e-03 nm2
thickness std at N=100: 0.0789 nm = 0.789 angstrom
single-wafer scatter of S_h^2, N=100: formula 1.06e-03, run 1.09e-03 nm2
correlated noise: common std 0.002 nm, local std 0.001 nm, length 50 mm
  effective sigma^2: 8.800e-07 nm2; N=10
  within wafer: formula 4.281e-05, run 4.280e-05 nm2
  run to run, one site: formula 5.000e-05, run 5.023e-05 nm2
memory rho=0.98: exponent 5-10 1.952, 5000-10000 1.007
neglected effects at N=100:
  delay mean 1.0, std 0.5 cycles: linear term 5.83e-03, constant 2.50e-03 nm2
  approximate std with delay (delay*map dropped): 0.1206 nm
  memory rho=-0.3: noise part times 0.542
  memory rho=+0.3: noise part times 1.845
  site filling 0.7: noise part times 0.300, N* 24.9 cycles
  levelling 0.01 per cycle: noise part times 0.435
N* for a 1 mm2 spot: 8.30e-09 cycles
tests ok
```
